\section*{Linear-curvature entry to a wide silicon bend}

\subsection*{Problem}

A silicon waveguide of width $W=$ 2 $\mu$m is straight for $s<0$, where $s$ is the arc length along its centreline. In the Euler entry, $0\le s\le L$, the curvature rises linearly,
\begin{equation}
\kappa(s)=\frac{s}{RL},
\label{ramp}
\end{equation}
and for $s>L$ it stays at $1/R$, with $R=$ 100 $\mu$m. The TE$_0$ mode arrives from the straight guide with unit power at the vacuum wavelength $\lambda=$ 1.55 $\mu$m. No wave returns from the far end of the bend.

Use the following model. The guide is lossless, and a scalar field $\psi(s,x)$ with time factor $e^{-i\omega t}$ obeys the two-dimensional Helmholtz equation with wavenumber $k=2\pi n/\lambda$. The slab effective index is assumed to be $n=$ 2.85. The coordinate $x$ is measured from the centreline, positive away from the centre of curvature, and $\psi=0$ at the sidewalls $x=\pm W/2$. TE$_0$ and TE$_1$ denote the two lowest lateral orders. Work to first order in $1/R$ in the amplitudes, at fixed $L$; the TE$_1$ power then follows to order $1/R^2$.

\begin{enumerate}
\item[(a)] Derive the power $P_1$ that the entry puts into the local TE$_1$ mode of the bend, and relate it to the value $f$ for an abrupt joint between the straight guide and the bend. (8 marks)
\item[(b)] Calculate $\Delta\beta=\beta_0-\beta_1$ and $f$. (4 marks)
\item[(c)] Calculate $P_1$ for $L=$ 30 $\mu$m. Does it lie at least 40 dB below the input power? (2 marks)
\item[(d)] Find the shortest nonzero $L$ at which $P_1$ vanishes, and a length beyond which the 40 dB requirement is met whatever the phase $\Delta\beta L$. (3 marks)
\item[(e)] The entry is made with the null length of part (d), but the whole guide is 2.05 $\mu$m wide. Calculate $P_1$. (3 marks)
\end{enumerate}

\subsection*{Solution}

\paragraph{(a) Field equations.}
With the metric factor $h=1+\kappa x$, the Helmholtz equation reads
\begin{equation}
\partial_s\!\left(h^{-1}\partial_s\psi\right)+\partial_x\!\left(h\,\partial_x\psi\right)+hk^2\psi=0 .
\end{equation}
Let $p=h^{-1}\partial_s\psi$, the derivative along the unit tangent. Then
\begin{equation}
\partial_s\psi=hp,\qquad
\partial_s p=-\partial_x(h\,\partial_x\psi)-hk^2\psi .
\label{system}
\end{equation}
No derivative of $\kappa$ appears. Both $\psi$ and $p$ are continuous where the curvature jumps, provided the centreline keeps its tangent.

The normalised modes of the straight guide that are needed are
\begin{equation}
\varphi_0=\sqrt{\tfrac{2}{W}}\cos\frac{\pi x}{W},\qquad
\varphi_1=\sqrt{\tfrac{2}{W}}\sin\frac{2\pi x}{W},
\end{equation}
with propagation constants
\begin{equation}
\beta_0=\sqrt{k^2-\frac{\pi^2}{W^2}},\qquad
\beta_1=\sqrt{k^2-\frac{4\pi^2}{W^2}} .
\label{betas}
\end{equation}
Expand $\psi=\sum_m\psi_m\varphi_m$ and $p=\sum_m p_m\varphi_m$. For the propagating modes, introduce forward and backward amplitudes by
\begin{equation}
\psi_m=\frac{A_m+B_m}{\sqrt{\beta_m}},\qquad
p_m=i\sqrt{\beta_m}\,(A_m-B_m).
\end{equation}
The power flux is proportional to $\mathrm{Im}\int\psi^*p\,dx$, so $|A_m|^2$ is the forward power of mode $m$ in the straight guide, in units of the input power.

\paragraph{Coupling coefficient.}
Projecting \eqref{system} on $\varphi_1$ requires two integrals over the width:
\begin{equation}
X=\int x\varphi_0\varphi_1\,dx=\frac{16W}{9\pi^2},
\label{dipole}
\end{equation}
\begin{equation}
K=k^2X-\int x\varphi_0'\varphi_1'\,dx=\frac{\beta_0^2+\beta_1^2}{2}\,X .
\end{equation}
The second follows by integrating by parts once with the derivative taken off $\varphi_0$ and once with it taken off $\varphi_1$, then averaging the two results.

At zeroth order the field is $A_0=e^{i\beta_0s}$, and all other amplitudes vanish. They are therefore at least first order in $1/R$, and their curvature coupling into $A_1$ is at least second order. The diagonal integrals for TE$_0$ vanish by parity, so $A_0$ has no first-order correction. Hence
\begin{equation}
\frac{dA_1}{ds}=i\beta_1A_1+i\kappa C A_0,
\label{cmt}
\end{equation}
\begin{equation}
C=\frac12\left(\sqrt{\beta_0\beta_1}\,X+\frac{K}{\sqrt{\beta_0\beta_1}}\right)
=\frac{(\beta_0+\beta_1)^2}{4\sqrt{\beta_0\beta_1}}\,X .
\label{C}
\end{equation}

\paragraph{Local bend modes.}
In a bend of constant $\kappa$, the local TE$_0$ mode varies as $e^{i\beta_0s}$ to first order. It contains a straight-guide TE$_1$ part $A_1=\varepsilon A_0$. Substitution in \eqref{cmt} gives $i\beta_0\varepsilon=i\beta_1\varepsilon+i\kappa C$, so
\begin{equation}
\varepsilon=\frac{\kappa C}{\Delta\beta}.
\end{equation}
This part belongs to the local TE$_0$ mode. The amplitude of the local TE$_1$ mode is what remains:
\begin{equation}
a_1=A_1-\frac{\kappa C}{\Delta\beta}A_0 .
\label{local}
\end{equation}
Differentiating \eqref{local} and inserting \eqref{cmt}, the terms proportional to $\kappa$ cancel, which leaves
\begin{equation}
\frac{da_1}{ds}=i\beta_1a_1-\frac{C}{\Delta\beta}\frac{d\kappa}{ds}A_0 .
\label{source}
\end{equation}
The source of the local TE$_1$ mode is the change of curvature. For $s>L$ it is zero, and $|a_1|^2$ keeps the value reached at the end of the entry.

\paragraph{Abrupt joint.}
If $\kappa$ jumps from 0 to $1/R$, continuity of $\psi$ and $p$ keeps $A_1=0$ to first order just after the joint when the backward wave is resolved separately. To see that the backward wave does not alter this, note that $A_1$ is formed from $\psi_1$ and $p_1$, which are continuous, and that it vanishes on the straight side because no forward TE$_1$ wave arrives. Equation \eqref{local} then gives $a_1=-C/(R\Delta\beta)$ for $A_0=1$, and
\begin{equation}
f=\left(\frac{C}{R\,\Delta\beta}\right)^2 .
\label{f}
\end{equation}

\paragraph{Linear ramp.}
Here $d\kappa/ds=1/(RL)$ and $a_1(0)=0$. Integrating \eqref{source},
\begin{equation}
a_1(L)\,e^{-i\beta_1L}
=-\frac{C}{R\,\Delta\beta}\,\frac1L\int_0^Le^{i\Delta\beta s}\,ds
=-\frac{C}{R\,\Delta\beta}\,e^{i\Delta\beta L/2}\,
\frac{\sin(\Delta\beta L/2)}{\Delta\beta L/2}.
\end{equation}
The power in the local TE$_1$ mode is therefore
\begin{equation}
\boxed{P_1=f\left[\frac{\sin(\Delta\beta L/2)}{\Delta\beta L/2}\right]^2}
\label{result}
\end{equation}
For $L\to0$ the bracket tends to 1 and the abrupt-joint value returns.

\paragraph{(b) Phase mismatch and abrupt-joint value.}
The wavenumber is $k=2\pi n/\lambda=$ 11.5530 $\mu$m$^{-1}$. Equation \eqref{betas} gives

$\beta_0=$ 11.4457 $\mu$m$^{-1}$ and $\beta_1=$ 11.1176 $\mu$m$^{-1}$,

and their difference is

$\Delta\beta=$ 0.3281 $\mu$m$^{-1}$.

From \eqref{dipole}, $X=$ 0.3603 $\mu$m. Equation \eqref{C} gives the dimensionless coefficient $C=$ 4.065, so $C/\Delta\beta=$ 12.39 $\mu$m. Dividing by $R=$ 100 $\mu$m and squaring,

$f=$ 0.0154, which is 18.1 dB below the input power.

The same value follows from a single expression. Since $\beta_0^2-\beta_1^2=3\pi^2/W^2$,
\begin{equation}
\Delta\beta=\frac{3\pi^2}{W^2(\beta_0+\beta_1)},\qquad
f=\left[\frac{4W^3(\beta_0+\beta_1)^3}{27\pi^4R\sqrt{\beta_0\beta_1}}\right]^2 .
\label{closed}
\end{equation}

\paragraph{(c) Entry of given length.}
For $L=$ 30 $\mu$m the half phase is $\Delta\beta L/2=$ 4.921 rad. The squared bracket in \eqref{result} is 0.0395. Multiplied by $f$, it puts $P_1$ at

32.2 dB below the input power.

The 40 dB requirement is not met.

\paragraph{(d) Null length and envelope length.}
The sine in \eqref{result} vanishes at
\begin{equation}
L_m=\frac{2\pi m}{\Delta\beta},\qquad m=1,2,3,\dots
\end{equation}
The value $m=0$ is excluded because the bracket equals 1 there. The shortest null length is

$L_1=$ 19.15 $\mu$m.

This entry is shorter than the one in part (c), yet its first-order TE$_1$ amplitude is zero.

For a bound that does not depend on the phase, use $|\sin(\Delta\beta L/2)|\le1$:
\begin{equation}
P_1\le\frac{4f}{(\Delta\beta L)^2}.
\end{equation}
This envelope falls as $L^{-2}$. Let $P_t$ be the power that lies 40 dB below the input. The envelope reaches $P_t$ at
\begin{equation}
L_{\mathrm e}=\frac{2}{\Delta\beta}\sqrt{\frac{f}{P_t}},
\end{equation}
which is $L_{\mathrm e}=$ 75.5 $\mu$m. Every $L\ge L_{\mathrm e}$ meets the requirement.

\paragraph{(e) Wider guide with the same entry.}
Equation \eqref{closed} shows that $\Delta\beta$ falls when $W$ grows, since $W^2$ and both propagation constants increase. For $W'=$ 2.05 $\mu$m,

$\beta_0'=$ 11.4509 $\mu$m$^{-1}$, $\beta_1'=$ 11.1390 $\mu$m$^{-1}$, $\Delta\beta'=$ 0.3119 $\mu$m$^{-1}$.

The first null moves to $2\pi/\Delta\beta'=$ 20.15 $\mu$m, while the entry keeps the length $L_1=$ 19.15 $\mu$m. Its half phase is now $\Delta\beta'L_1/2=$ 2.987 rad instead of $\pi$ rad.

The abrupt-joint value also changes, to $f'=$ 0.0179. Equation \eqref{result} with the primed quantities puts $P_1$ at

43.2 dB below the input power.

The null is lost, but the 40 dB requirement is still met at this width.